# Sign of the Bond-Order Product in Linear Three-Centre Hückel Models: a program that tests the result

```python
"""
Result under test: for a linear three-centre Huckel model the product
T = p12*p23*p31 of Coulson bond orders is positive for two electrons and
negative for four, for any site energies and any nonzero neighbour couplings.
Symbols: t = size of neighbour coupling (matrix element -t), D = energy of the
central site above the ends, R = sqrt(D^2+8t^2), x = D/R, P = spin-summed
one-electron density matrix, whose off-diagonal elements are the bond orders.
Independent road: P is also found from many-electron states in Fock space.
Energies are in eV, measured from the level of the end atoms.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import minimize_scalar


def chain(a1, a2, a3, b12, b23, b13=0.0):
    return np.array([[a1, b12, b13], [b12, a2, b23], [b13, b23, a3]], float)


def orbital_orders(h, n):
    """Density matrix from filling the three orbitals from below."""
    _, c = np.linalg.eigh(h)
    occupation = np.clip(n - 2 * np.arange(3), 0, 2)
    return (c * occupation) @ c.T


def triple(p):
    return p[0, 1] * p[1, 2] * p[2, 0]


# Fock space of six spin orbitals (mode = 2*site + spin), with fermion signs
def annihilator(mode):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    out = np.eye(1)
    for m in range(6):
        factor = parity if m < mode else lower if m == mode else np.eye(2)
        out = np.kron(out, factor)
    return out


ann = [annihilator(m) for m in range(6)]
hop = np.array([[sum(ann[2*i+s].T @ ann[2*j+s] for s in (0, 1))
                 for j in range(3)] for i in range(3)])
number = np.rint(np.diag(sum(hop[i, i] for i in range(3)))).astype(int)


def fock_orders(h, n, repulsion=0.0, reference=(0, 0, 0), kT=0.0):
    """Density matrix from the n-electron ground or thermal state."""
    ham = np.einsum('ij,ijab->ab', h, hop)
    for i in range(3):
        up = ann[2*i].T @ ann[2*i] - reference[i] / 2 * np.eye(64)
        down = ann[2*i+1].T @ ann[2*i+1] - reference[i] / 2 * np.eye(64)
        ham = ham + repulsion * up @ down
    sector = np.where(number == n)[0]
    energy, vec = np.linalg.eigh(ham[np.ix_(sector, sector)])
    weight = np.zeros(len(energy))
    weight[0] = 1.0
    if kT > 0:
        weight = np.exp(-(energy - energy[0]) / kT)
        weight /= weight.sum()
    rho = (vec * weight) @ vec.T
    return np.array([[np.sum(rho * hop[i, j][np.ix_(sector, sector)].T)
                      for j in range(3)] for i in range(3)])


def symmetric_formula(t, D, n):
    x = D / np.sqrt(D * D + 8 * t * t)
    return {2: (1 - x) * (1 + x)**2 / 4, 3: x * (1 - x * x) / 4,
            4: -(1 + x) * (1 - x)**2 / 4}[n]


# General chains: signs, squared-coefficient law, energy bounds, repulsion
rng = np.random.default_rng(7)
n_random = 200
largest = 0.0
for _ in range(n_random):
    a = rng.uniform(-2, 2, 3)
    b = rng.uniform(0.5, 2.5, 2) * rng.choice([-1, 1], 2)
    h = chain(*a, *b)
    levels, c = np.linalg.eigh(h)
    assert levels[0] < min(a[0], a[2]) and levels[2] > max(a[0], a[2])
    two, four = triple(fock_orders(h, 2)), triple(fock_orders(h, 4))
    assert two > 0 and four < 0
    assert abs(two - 8 * np.prod(c[:, 0]**2)) < 1e-10
    assert abs(four + 8 * np.prod(c[:, 2]**2)) < 1e-10
    largest = max(largest, two, -four)
    U_random = rng.uniform(0, 10)
    assert triple(fock_orders(h, 2, U_random)) > 0
    assert triple(fock_orders(h, 4, U_random)) < 0
assert largest <= 8 / 27 + 1e-12

# Symmetric chain with a shifted centre: closed forms against Fock space
t = 1.5
for D_test in np.linspace(-4, 4, 9):
    for n in (2, 3, 4):
        numeric = triple(fock_orders(chain(0, D_test, 0, -t, -t), n))
        assert abs(numeric - symmetric_formula(t, D_test, n)) < 1e-10
best = minimize_scalar(
    lambda d: -triple(orbital_orders(chain(0, d, 0, -t, -t), 2)),
    bounds=(-4 * t, 4 * t), method='bounded', options={'xatol': 1e-9})
assert abs(best.x / t - 1) < 1e-5 and abs(-best.fun - 8 / 27) < 1e-10

# Worked example
D = 1.0
print(f"neighbour coupling t = {t:.2f} eV; centre shift D = {D:.2f} eV")
for shift in (0.0, D):
    h = chain(0, shift, 0, -t, -t)
    levels, c = np.linalg.eigh(h)
    print(f"D = {shift:.1f} eV: orbital energies (eV) "
          + " ".join(f"{v + 0.0:.4f}" for v in np.round(levels, 10)))
    for m in (0, 2):
        v = c[:, m] * np.sign(c[0, m])
        print(f"  orbital {m+1} coefficients: "
              + " ".join(f"{z:.4f}" for z in v))
    for n in (2, 3, 4):
        p = np.round(fock_orders(h, n), 12) + 0.0
        print(f"  {n} electrons: p12 {p[0,1]:.4f} p23 {p[1,2]:.4f} "
              f"p13 {p[0,2]:.4f} T {triple(p)+0.0:.4f}")
        print(f"    populations: end {p[0,0]:.4f} centre {p[1,1]:.4f}")
h0 = chain(0, D, 0, -t, -t)
levels = np.linalg.eigvalsh(h0)
R = np.sqrt(D * D + 8 * t * t)
print(f"R = {R:.4f} eV; x = D/R = {D/R:.4f}")
print(f"largest T for 2 electrons = {-best.fun:.4f} at D/t = {best.x/t:.4f}")
print(f"random chains tested: {n_random}; largest |T| = {largest:.4f}")

# Reversal of the third orbital changes two bond orders but not the product
flip = np.diag([1.0, 1.0, -1.0])
p_flip = fock_orders(flip @ h0 @ flip, 4)
p_keep = fock_orders(h0, 4)
assert p_flip[1, 2] * p_keep[1, 2] < 0 and p_flip[0, 2] * p_keep[0, 2] < 0
assert abs(triple(p_flip) - triple(p_keep)) < 1e-10
print(f"orbital 3 reversed, 4 electrons, D = {D:.1f} eV: "
      f"p12 {abs(p_flip[0,1]):.4f} p23 {p_flip[1,2]:.4f}")
print(f"  p13 {p_flip[0,2]:.4f} T {triple(p_flip):.4f}")
assert p_flip[0, 1] > 0


# Energy response to an end-to-end coupling
def total_energy(h, n):
    return np.clip(n - 2 * np.arange(3), 0, 2) @ np.linalg.eigvalsh(h)


t_end = 0.2
print(f"end-to-end coupling t' = {t_end:.2f} eV (H13 = +t')")
for n in (2, 4):
    step = 1e-4
    slope = (total_energy(chain(0, D, 0, -t, -t, step), n)
             - total_energy(chain(0, D, 0, -t, -t, -step), n)) / (2 * step)
    p13 = fock_orders(h0, n)[0, 2]
    assert abs(slope - 2 * p13) < 1e-6
    full = (total_energy(chain(0, D, 0, -t, -t, t_end), n)
            - total_energy(h0, n))
    print(f"  {n} electrons: energy shift {full:.4f} eV; "
          f"first order 2*p13*t' {2*p13*t_end:.4f} eV")

# Largest end-to-end coupling for which the two-electron sign survives
t_limit = (-D + np.sqrt(D * D + 4 * t * t)) / 2
below = chain(0, D, 0, -t, -t, 0.99 * t_limit)
above = chain(0, D, 0, -t, -t, 1.01 * t_limit)
assert triple(fock_orders(below, 2)) > 0.01
assert abs(triple(fock_orders(above, 2))) < 1e-10
assert triple(fock_orders(above, 4)) < -0.01
print(f"limit of t' for positive T at 2 electrons = {t_limit:.4f} eV")
print(f"  T at 0.99 of limit: {triple(fock_orders(below, 2)):.4f}; "
      f"at 1.01: {abs(triple(fock_orders(above, 2))):.4f}")
print(f"  4 electrons at 1.01 of limit: T {triple(fock_orders(above, 4)):.4f}")


# Spin-orbit coupling among all p orbitals; the bond axis is z
def spin_orbit_orders(h, n, strength):
    levi = np.zeros((3, 3, 3))
    for i, j, m in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        levi[i, j, m], levi[i, m, j] = 1, -1
    spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                     [[1, 0], [0, -1]]]) / 2
    site = np.diag(np.diag(h))
    space = np.kron(site, np.eye(3)) + np.kron(h - site, np.diag([0, 0, 1]))
    ham = np.kron(space, np.eye(2)).astype(complex)
    for q in range(3):
        ham += strength * np.kron(np.eye(3), np.kron(-1j * levi[q], spin[q]))
    _, vec = np.linalg.eigh(ham)
    filled = vec[:, :2 if n == 2 else 16]   # 4 sigma + 12 lone-pair electrons
    rho = (filled @ filled.conj().T).reshape(3, 3, 2, 3, 3, 2)
    p = np.einsum('isjs->ij', rho[:, 2, :, :, 2, :])
    assert np.max(np.abs(p.imag)) < 1e-10
    return p.real


for n in (2, 4):
    assert np.allclose(spin_orbit_orders(h0, n, 0.0), fock_orders(h0, n),
                       atol=1e-10)

# Size of each neglected effect, one at a time
overlap = 0.15
s_val, s_vec = np.linalg.eigh(chain(1, 1, 1, overlap, overlap))
inverse_root = (s_vec / np.sqrt(s_val)) @ s_vec.T
h_overlap = inverse_root @ h0 @ inverse_root
t_short, t_long, U, soc, temperature = 1.9, 1.1, 4.0, 0.5, 900.0
kT = k_boltzmann * temperature / e_charge
base = {n: fock_orders(h0, n) for n in (2, 4)}
for n in (2, 4):   # the mean field of the centred repulsion must vanish
    tiny = 1e-5
    change = fock_orders(h0, n, tiny, np.diag(base[n])) - base[n]
    assert np.max(np.abs(change)) < 1e-8
effects = {
    f"end-to-end coupling {t_end:.1f} eV":
        lambda n: fock_orders(chain(0, D, 0, -t, -t, t_end), n),
    f"neighbour overlap {overlap:.2f}":
        lambda n: fock_orders(h_overlap, n),
    f"unequal couplings {t_short:.1f}/{t_long:.1f} eV":
        lambda n: fock_orders(chain(0, D, 0, -t_short, -t_long), n),
    f"correlation, U = {U:.1f} eV":
        lambda n: fock_orders(h0, n, U, np.diag(base[n])),
    f"spin-orbit constant {soc:.1f} eV":
        lambda n: spin_orbit_orders(h0, n, soc),
}
print(f"neglected effects at D = {D:.1f} eV: T and change in percent")
for label, orders in effects.items():
    two, four = triple(orders(2)), triple(orders(4))
    assert two > 0 and four < 0
    d2 = 100 * (two / triple(base[2]) - 1)
    d4 = 100 * (four / triple(base[4]) - 1)
    print(f"  {label}: 2e {two:.4f} ({d2:+.1f}%), 4e {four:.4f} ({d4:+.1f}%)")
heat = {n: abs(triple(fock_orders(h0, n, kT=kT)) - triple(base[n]))
        for n in (2, 4)}
assert max(heat.values()) < 1e-6
print(f"temperature {temperature:.0f} K: kT = {kT:.4f} eV")
print(f"  orbital gaps: 2 electrons {levels[1]-levels[0]:.4f} eV, "
      f"4 electrons {levels[2]-levels[1]:.4f} eV")
print(f"  largest thermal change of T at fixed electron number is below 1e-6: "
      f"{max(heat.values()) < 1e-6}")
print("all good")
```

Running it gives:

```
neighbour coupling t = 1.50 eV; centre shift D = 1.00 eV
D = 0.0 eV: orbital energies (eV) -2.1213 0.0000 2.1213
  orbital 1 coefficients: 0.5000 0.7071 0.5000
  orbital 3 coefficients: 0.5000 -0.7071 0.5000
  2 electrons: p12 0.7071 p23 0.7071 p13 0.5000 T 0.2500
    populations: end 0.5000 centre 1.0000
  3 electrons: p12 0.7071 p23 0.7071 p13 0.0000 T 0.0000
    populations: end 1.0000 centre 1.0000
  4 electrons: p12 0.7071 p23 0.7071 p13 -0.5000 T -0.2500
    populations: end 1.5000 centre 1.0000
D = 1.0 eV: orbital energies (eV) -1.6794 0.0000 2.6794
  orbital 1 coefficients: 0.5544 0.6207 0.5544
  orbital 3 coefficients: 0.4389 -0.7840 0.4389
  2 electrons: p12 0.6882 p23 0.6882 p13 0.6147 T 0.2912
    populations: end 0.6147 centre 0.7706
  3 electrons: p12 0.6882 p23 0.6882 p13 0.1147 T 0.0543
    populations: end 1.1147 centre 0.7706
  4 electrons: p12 0.6882 p23 0.6882 p13 -0.3853 T -0.1825
    populations: end 1.6147 centre 0.7706
R = 4.3589 eV; x = D/R = 0.2294
largest T for 2 electrons = 0.2963 at D/t = 1.0000
random chains tested: 200; largest |T| = 0.2922
orbital 3 reversed, 4 electrons, D = 1.0 eV: p12 0.6882 p23 -0.6882
  p13 0.3853 T -0.1825
end-to-end coupling t' = 0.20 eV (H13 = +t')
  2 electrons: energy shift 0.2415 eV; first order 2*p13*t' 0.2459 eV
  4 electrons: energy shift -0.1585 eV; first order 2*p13*t' -0.1541 eV
limit of t' for positive T at 2 electrons = 1.0811 eV
  T at 0.99 of limit: 0.2458; at 1.01: 0.0000
  4 electrons at 1.01 of limit: T -0.2553
neglected effects at D = 1.0 eV: T and change in percent
  end-to-end coupling 0.2 eV: 2e 0.2861 (-1.7%), 4e -0.1967 (+7.8%)
  neighbour overlap 0.15: 2e 0.2896 (-0.5%), 4e -0.1874 (+2.7%)
  unequal couplings 1.9/1.1 eV: 2e 0.2184 (-25.0%), 4e -0.1391 (-23.8%)
  correlation, U = 4.0 eV: 2e 0.2074 (-28.8%), 4e -0.1774 (-2.8%)
  spin-orbit constant 0.5 eV: 2e 0.2580 (-11.4%), 4e -0.1681 (-7.9%)
temperature 900 K: kT = 0.0776 eV
  orbital gaps: 2 electrons 1.6794 eV, 4 electrons 2.6794 eV
  largest thermal change of T at fixed electron number is below 1e-6: True
all good
```
